# Linear WKB connection formulas at the top of a barrier: test program

```python
"""
Transmission of a barrier from linear (Airy) WKB connection formulas,
    T_lin = 1/(exp(theta) + exp(-theta)/4)^2  ->  16/25 at theta = 0,
against the exact parabolic barrier,
    T_par = 1/(1 + exp(2 theta))              ->  1/2   at theta = 0.
theta : integral of kappa = sqrt(2 m (V-E))/hbar between the turning points.
Barrier: V(x) = V0 (1 - x^2/w^2) = V0 - m Omega^2 x^2/2.
g = w sqrt(2 m V0)/hbar is the dimensionless barrier strength.
Example: hole barrier in an ungated gap of a WSe2 transistor, rough inputs.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import airy, airye

hbar, q_e, m_e, k_B = const.hbar, const.e, const.m_e, const.k


def t_linear(theta):
    return 1 / (np.exp(theta) + np.exp(-theta) / 4) ** 2


def t_parabola(theta):
    return 1 / (1 + np.exp(2 * theta))


def airy_composed(theta, s=400.0):
    """T and R from Airy function values joined through the barrier."""
    ai_scaled, _, bi_scaled, _ = airye(s)
    decay, growth = ai_scaled * s**0.25, bi_scaled * s**0.25
    ai, aip, bi, bip = airy(-s)

    def waves(c_ai, c_bi):
        f = c_ai * ai + c_bi * bi
        df = -(c_ai * aip + c_bi * bip)      # derivative along distance s
        toward = (s**0.25 * f + 1j * df / s**0.25) / 2
        away = (s**0.25 * f - 1j * df / s**0.25) / 2
        return toward, away

    right_in, right_out = waves(1j, 1.0)
    assert abs(right_in) < 1e-3 * abs(right_out)
    left_in, left_out = waves(growth / decay * np.exp(theta),
                              1j * decay / growth * np.exp(-theta))
    return abs(right_out / left_in) ** 2, abs(left_out / left_in) ** 2


def t_numeric(k2, half_range):
    """Integrate psi'' = -k2(x) psi from an outgoing wave on the right."""
    def log_slope(x, h=1e-4):
        return (k2(x + h) - k2(x - h)) / (2 * h) / (4 * k2(x))

    k_right, k_left = np.sqrt(k2(half_range)), np.sqrt(k2(-half_range))
    start = np.array([1.0, 1j * k_right - log_slope(half_range)], complex)
    sol = solve_ivp(lambda x, y: [y[1], -k2(x) * y[0]],
                    (half_range, -half_range), start,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    incident = (psi + (dpsi + log_slope(-half_range) * psi)
                / (1j * k_left)) / 2
    return k_right / (k_left * abs(incident) ** 2)


# ---- linear connection formulas, rebuilt from Airy functions ----
for theta in (0.0, 0.3, 1.0, 2.5):
    t_airy, r_airy = airy_composed(theta)
    assert abs(t_airy / t_linear(theta) - 1) < 2e-3
    assert abs(t_airy + r_airy - 1) < 2e-3
t_airy_top, r_airy_top = airy_composed(0.0)
assert abs(t_airy_top - 16 / 25) < 1e-3
assert abs(r_airy_top - 9 / 25) < 1e-3


# ---- phases of even and odd exact solutions of the parabola ----
def phase_difference(eps, xi=12.0):
    k = mp.sqrt(xi**2 + 2 * eps)
    slope = 2 * xi / (4 * k**2)

    def even(x):
        return mp.exp(-0.5j * x**2) * mp.hyp1f1(
            mp.mpc(0.25, eps / 2), 0.5, 1j * x**2)

    def odd(x):
        return x * mp.exp(-0.5j * x**2) * mp.hyp1f1(
            mp.mpc(0.75, eps / 2), 1.5, 1j * x**2)

    amplitudes = []
    for f in (even, odd):
        value, derivative = f(xi), mp.diff(f, xi)
        assert abs(mp.im(value)) < 1e-8
        amplitudes.append(value + (derivative + slope * value) / (1j * k))
    return float(mp.arg(amplitudes[0] / amplitudes[1]))


mp.mp.dps = 25
for eps in (-0.6, -0.2, 0.0, 0.4):
    formula = np.pi / 4 + np.arctan(np.tanh(np.pi * eps / 2))
    found = phase_difference(eps)
    assert abs(np.exp(1j * found) - np.exp(1j * formula)) < 1e-3
    direct = t_numeric(lambda x: x**2 + 2 * eps, 16.0)
    assert abs(direct - 1 / (1 + np.exp(-2 * np.pi * eps))) < 1e-4
    assert abs(np.sin(found) ** 2 - direct) < 1e-3
phase_top = phase_difference(0.0)

# ---- first correction to exp(-2 theta): 1/2 (linear) against 1 (exact) ----
small = 1e-4
coef_linear = (1 - t_linear(-np.log(small) / 2) / small) / small
assert abs(coef_linear - 0.5) < 1e-3
eps_deep = -0.5
q_deep = np.exp(2 * np.pi * eps_deep)
t_deep = t_numeric(lambda x: x**2 + 2 * eps_deep, 16.0)
coef_exact = (1 - t_deep / q_deep) / q_deep
assert abs(coef_exact - 1) < 0.08      # next order is of size q_deep = 0.04
theta_grid = np.linspace(0, 6, 601)
ratio_grid = t_linear(theta_grid) / t_parabola(theta_grid)
assert np.all(np.diff(ratio_grid) < 0) and abs(ratio_grid[0] - 1.28) < 1e-12

# ---- worked example ----
height_eV, w_nm, mass_ratio, temperature = 0.20, 5.0, 0.40, 300.0
gap_eV, mobility_cm2, field_MVcm = 1.6, 100.0, 0.05
V0, w, mass = height_eV * q_e, w_nm * 1e-9, mass_ratio * m_e
omega = np.sqrt(2 * V0 / mass) / w
quantum_meV = hbar * omega / q_e * 1e3
g = w * np.sqrt(2 * mass * V0) / hbar
osc_length_nm = np.sqrt(hbar / (mass * omega)) * 1e9


def potential(x):
    return V0 * (1 - (x / w) ** 2)


print("INPUTS (rough typical values)")
print(f"barrier height V0 = {height_eV:.2f} eV")
print(f"half-width w = {w_nm:.1f} nm")
print(f"hole mass = {mass_ratio:.2f} electron masses")
print(f"temperature = {temperature:.0f} K")
print(f"band gap = {gap_eV:.1f} eV")
print(f"mobility = {mobility_cm2:.0f} cm2/Vs")
print("DERIVED SCALES")
print(f"Omega = {omega:.3e} 1/s")
print(f"hbar*Omega = {quantum_meV:.2f} meV")
print(f"sqrt(hbar/(m Omega)) = {osc_length_nm:.2f} nm")
print(f"strength g = {g:.3f}")
print("LIMIT OF ZERO ACTION")
print(f"T from Airy values = {t_airy_top:.4f}")
print(f"R from Airy values = {r_airy_top:.4f}")
print(f"T linear formula = {t_linear(0.0):.4f}")
print(f"T exact parabola = {t_parabola(0.0):.4f}")
print(f"even-odd phase difference / pi = {phase_top / np.pi:.4f}")
print(f"first-correction coefficient, linear = {coef_linear:.3f}")
print(f"same, numerical parabola = {coef_exact:.3f} at q = {q_deep:.4f}")
print("TABLE: u = V0-E in meV; sep = turning-point gap / Airy length")
print("u  theta  sep  T_lin  T_par  T_num  T_lin/T_par")
for u_meV in (0.0, 2.0, 5.0, 10.0, 20.0, 50.0):
    u = u_meV * 1e-3 * q_e
    turn = w * np.sqrt(u / V0)
    theta = np.pi * u_meV / quantum_meV
    separation = 0.0
    if u > 0:
        action = quad(lambda y: turn * np.sqrt(2 * mass * max(
            potential(turn * y) - V0 + u, 0.0)) / hbar, -1, 1)[0]
        assert abs(action / theta - 1) < 1e-6
        h = 1e-4 * w
        slope = abs(potential(turn + h) - potential(turn - h)) / (2 * h)
        airy_length = (hbar**2 / (2 * mass * slope)) ** (1 / 3)
        separation = 2 * turn / airy_length
        assert abs(separation / (8 * theta / np.pi) ** (2 / 3) - 1) < 1e-6
    t_num = t_numeric(lambda x: g**2 * (x**2 - u / V0), 16 / np.sqrt(g))
    assert abs(t_num / t_parabola(theta) - 1) < 1e-3
    print(f"{u_meV:4.0f} {theta:.4f} {separation:.3f} {t_linear(theta):.5f}"
          f" {t_parabola(theta):.5f} {t_num:.5f}"
          f" {t_linear(theta) / t_parabola(theta):.4f}")

print("NEGLECTED EFFECTS")
top_values = [t_numeric(lambda x, s=s: (s * np.tanh(x)) ** 2, 8.0)
              for s in (g, 2 * g, 4 * g)]
assert top_values[0] > top_values[1] > top_values[2] > 0.5
assert top_values[2] - 0.5 < 0.3 * (top_values[0] - 0.5)
for factor, value in zip((1, 2, 4), top_values):
    print(f"T at top, sech^2 barrier, strength {factor}g = {value:.4f}")
t_twoband = t_numeric(lambda x: (g * np.tanh(x)) ** 2 * (
    1 + height_eV / gap_eV * np.tanh(x) ** 2), 8.0)
print(f"same at strength g, two-band dispersion = {t_twoband:.4f}")
for other_mass in (0.3, 0.5):
    other_quantum = quantum_meV * np.sqrt(mass_ratio / other_mass)
    t_other = t_parabola(np.pi * 20 / other_quantum)
    print(f"T_par at u = 20 meV, mass {other_mass:.1f} = {t_other:.4f}")

tilt = field_MVcm * 1e8 * q_e
rise = (tilt * w) ** 2 / (4 * V0)
x_grid = np.linspace(-w, w, 200001)
assert abs(np.max(potential(x_grid) - tilt * x_grid) - V0 - rise) < 1e-6 * V0
rise_meV = rise / q_e * 1e3
t_tilt = t_parabola(np.pi * rise_meV / quantum_meV)
print(f"tilting field = {field_MVcm:.2f} MV/cm")
print(f"rise of top by tilt = {rise_meV:.3f} meV")
print(f"T at old top energy with tilt = {t_tilt:.4f}")

thermal = k_B * temperature
alpha = hbar * omega / (2 * np.pi * thermal)
base = V0 / thermal
below_par = quad(lambda y: np.exp(-y) * t_parabola(-y / (2 * alpha)),
                 -base, 0)[0]
below_lin = quad(lambda y: np.exp(-y) * t_linear(-y / (2 * alpha)),
                 -base, 0)[0]
above = quad(lambda y: np.exp(-y) / (1 + np.exp(-y / alpha)), 0, 40)[0]
enhancement = below_par + above
assert alpha < 1
assert abs(enhancement - np.pi * alpha / np.sin(np.pi * alpha)) < 1e-4
print(f"thermal energy = {thermal / q_e * 1e3:.2f} meV")
print(f"alpha = hbar*Omega/(2 pi kT) = {alpha:.4f}")
print(f"current / classical over-barrier current = {enhancement:.4f}")
print(f"same, T_lin used below the top = {below_lin + above:.4f}")
print(f"degeneracy error at top, Fermi level at base = {np.exp(-base):.1e}")
print(f"largest barrier field = {2 * V0 / w / q_e / 1e8:.2f} MV/cm")
print(f"barrier height / band gap = {height_eV / gap_eV:.3f}")
scatter_time = mass * mobility_cm2 * 1e-4 / q_e
free_path = scatter_time * np.sqrt(thermal / mass)
print(f"scattering time = {scatter_time * 1e15:.1f} fs")
print(f"1/Omega = {1e15 / omega:.1f} fs")
print(f"mean free path (rms 1D speed) = {free_path * 1e9:.2f} nm")
print("success")
```

Output:

```
INPUTS (rough typical values)
barrier height V0 = 0.20 eV
half-width w = 5.0 nm
hole mass = 0.40 electron masses
temperature = 300 K
band gap = 1.6 eV
mobility = 100 cm2/Vs
DERIVED SCALES
Omega = 8.388e+13 1/s
hbar*Omega = 55.21 meV
sqrt(hbar/(m Omega)) = 1.86 nm
strength g = 7.245
LIMIT OF ZERO ACTION
T from Airy values = 0.6400
R from Airy values = 0.3600
T linear formula = 0.6400
T exact parabola = 0.5000
even-odd phase difference / pi = 0.2500
first-correction coefficient, linear = 0.500
same, numerical parabola = 0.958 at q = 0.0432
TABLE: u = V0-E in meV; sep = turning-point gap / Airy length
u  theta  sep  T_lin  T_par  T_num  T_lin/T_par
   0 0.0000 0.000 0.64000 0.50000 0.50000 1.2800
   2 0.1138 0.438 0.55390 0.44334 0.44334 1.2494
   5 0.2845 0.807 0.43441 0.36146 0.36146 1.2018
  10 0.5690 1.281 0.27466 0.24267 0.24267 1.1318
  20 1.1381 2.033 0.09760 0.09312 0.09312 1.0482
  50 2.8452 3.744 0.00337 0.00337 0.00337 1.0017
NEGLECTED EFFECTS
T at top, sech^2 barrier, strength 1g = 0.5271
T at top, sech^2 barrier, strength 2g = 0.5136
T at top, sech^2 barrier, strength 4g = 0.5068
same at strength g, two-band dispersion = 0.5221
T_par at u = 20 meV, mass 0.3 = 0.1223
T_par at u = 20 meV, mass 0.5 = 0.0728
tilting field = 0.05 MV/cm
rise of top by tilt = 0.781 meV
T at old top energy with tilt = 0.4778
thermal energy = 25.85 meV
alpha = hbar*Omega/(2 pi kT) = 0.3399
current / classical over-barrier current = 1.2187
same, T_lin used below the top = 1.2652
degeneracy error at top, Fermi level at base = 4.4e-04
largest barrier field = 0.80 MV/cm
barrier height / band gap = 0.125
scattering time = 22.7 fs
1/Omega = 11.9 fs
mean free path (rms 1D speed) = 2.42 nm
success
```
